# Why Pyrometer Delay Limits the Gain of Wafer Temperature Control: test program

```python
"""Delayed proportional control of a wafer: x'(t) = -K x(t-d).

Result under test: the temperature error x decays if and only if
0 < K d < pi/2.
x: wafer temperature minus set point (K);  K: loop gain (1/s);
d: total age of the pyrometer reading when the lamp acts on it (s);
k = K d;  z = u + i v: growth exponent times d.
Corrections: loss = linearised radiative loss rate (1/s), lamp = lamp lag (s),
t_diff = thickness^2 / diffusivity (s), lamp on front, pyrometer on back.
Growth rates come from a Chebyshev discretisation of the delayed system,
which does not use the characteristic equation.
"""
import numpy as np
from scipy.constants import Stefan_Boltzmann
from scipy.optimize import brentq


def chebyshev_derivative(order):
    nodes = np.cos(np.pi * np.arange(order + 1) / order)
    weights = np.ones(order + 1)
    weights[0] = weights[-1] = 2.0
    weights *= (-1.0) ** np.arange(order + 1)
    gaps = nodes[:, None] - nodes[None, :] + np.eye(order + 1)
    matrix = np.outer(weights, 1.0 / weights) / gaps
    return matrix - np.diag(matrix.sum(axis=1))


def growth_rate(now, delayed, d, order=14):
    """Largest real part for X'(t) = now X(t) + delayed X(t-d)."""
    size = now.shape[0]
    generator = np.kron(chebyshev_derivative(order) * 2 / d, np.eye(size))
    generator[:size, :] = 0.0
    generator[:size, :size] = now
    generator[:size, -size:] = delayed
    return np.linalg.eigvals(generator).real.max()


def wafer_growth(K, d, loss=0.0, lamp=0.0, t_diff=0.0, layers=10):
    """Growth rate with the wafer cut into layers (one if t_diff is 0)."""
    n = layers if t_diff > 0 else 1
    size = n + (1 if lamp > 0 else 0)
    now, delayed = np.zeros((size, size)), np.zeros((size, size))
    for i in range(n - 1):
        exchange = n**2 / t_diff
        now[i, i] -= exchange
        now[i, i + 1] += exchange
        now[i + 1, i + 1] -= exchange
        now[i + 1, i] += exchange
    now[0, 0] -= n * loss / 2
    now[n - 1, n - 1] -= n * loss / 2
    if lamp > 0:
        now[0, n] = n
        now[n, n] = -1 / lamp
        delayed[n, n - 1] = -K / lamp
    else:
        delayed[0, n - 1] = -K * n
    return growth_rate(now, delayed, d)


def limit_from_growth(d, **effects):
    return brentq(lambda K: wafer_growth(K, d, **effects),
                  0.05 / d, 4 / d, xtol=1e-9)


def limit_from_phase(d, loss=0.0, lamp=0.0, t_diff=0.0):
    """Gain at which the loop first returns an error in phase with itself."""
    def inverse_loop(omega):
        s = 1j * omega
        q = np.sqrt(s * t_diff)
        ratio = np.sinh(q) / q if t_diff > 0 else 1.0
        plant = (s * ratio + loss * np.cosh(q)
                 + loss**2 * t_diff / 4 * ratio)
        return plant * (1 + lamp * s) * np.exp(s * d)
    grid = np.linspace(1e-3, 3.0, 1500) / d
    values = np.array([inverse_loop(w).imag for w in grid])
    first = np.where((values[:-1] > 0) & (values[1:] <= 0))[0][0]
    omega = brentq(lambda w: inverse_loop(w).imag, grid[first], grid[first + 1])
    return -inverse_loop(omega).real


def leading_root(k):
    """u, v from the derived root curve, for k > 1/e."""
    def curve(v):
        return np.log(v / np.sin(v)) - v / np.tan(v) - np.log(k)
    v = brentq(curve, 1e-6, np.pi - 0.01, xtol=1e-14)
    return -v / np.tan(v), v


def simulate(K, d, start, t_end, drive=0.0, per_delay=200):
    """Time stepping of x' = drive - K x(t-d), constant past value."""
    m, h = per_delay, d / per_delay
    steps = int(round(t_end / h))
    x = np.full(m + steps + 1, float(start))
    for i in range(m, m + steps):
        x[i + 1] = x[i] + h * (drive - K * (x[i - m] + x[i - m + 1]) / 2)
    return h * np.arange(steps + 1), x[m:]


# ---------- example parameters (rough typical values) ----------
thickness = 0.08        # cm
volume_heat = 2.0       # J/(cm^3 K)
emissivity = 0.7
T_set = 1300.0          # K
diffusivity = 0.1       # cm^2/s
d = 0.1                 # s
arc_lag = 0.005         # s
filament_lag = 0.2      # s
step = 1.0              # K, initial cold error
sigma = Stefan_Boltzmann * 1e-4          # W/(cm^2 K^4)
C = thickness * volume_heat              # J/(cm^2 K)
P_steady = 2 * emissivity * sigma * T_set**4
loss = 8 * emissivity * sigma * T_set**3 / C
t_diff = thickness**2 / diffusivity
K_limit = np.pi / (2 * d)
K_smooth = 1 / (np.e * d)

# ---------- stability interval ----------
K_found = limit_from_growth(d)
assert abs(K_found * d - np.pi / 2) < 1e-6
for k in (0.02, 0.2, 0.7, 1.2, 1.5, 1.56):
    assert wafer_growth(k / d, d) < 0
for k in (-3.0, -0.5, -0.02, 1.58, 2.0, 3.0, 5.0, 8.0):
    assert wafer_growth(k / d, d) > 0
assert abs(wafer_growth(0.0, d)) < 1e-6

# ---------- root curve, and fastest decay at k = 1/e ----------
for k in (0.4, 0.5, 1.0, 1.5, 1.7, 2.2):
    assert abs(wafer_growth(k / d, d) * d - leading_root(k)[0]) < 1e-6
rate_smooth = wafer_growth(K_smooth, d)
assert abs(rate_smooth * d + 1) < 1e-4   # double root: square-root rounding
for k in np.linspace(0.05, 1.5, 30):
    assert wafer_growth(k / d, d) * d > -1

# ---------- time stepping: period at the limit, growth beside it ----------
t, x = simulate(K_limit, d, -step, 4.0)
i = np.where(x[:-1] * x[1:] < 0)[0]
crossings = t[i] - x[i] * (t[i + 1] - t[i]) / (x[i + 1] - x[i])
period = 2 * (crossings[-1] - crossings[-9]) / 8
assert abs(period / (4 * d) - 1) < 1e-3
for k in (1.0, 1.5, 1.7):
    t, x = simulate(k / d, d, -step, 3.0)
    size = np.abs(x)
    p = np.where((size[1:-1] > size[:-2]) & (size[1:-1] >= size[2:]))[0] + 1
    measured = np.log(size[p[-1]] / size[p[-5]]) / (t[p[-1]] - t[p[-5]])
    assert abs(measured * d - leading_root(k)[0]) < 3e-3   # peak-time grid

# ---------- responses to a cold error ----------
rows = []
for K in (K_smooth, 5.0, 10.0, 15.0, 17.0):
    t, x = simulate(K, d, -step, 3.0)
    late = np.abs(x[t > 3.0 - 4 * d]).max()
    rows.append((K, K * d, max(0.0, x.max()), late, wafer_growth(K, d)))
assert rows[0][2] < 1e-9 and rows[1][2] > 0.01 * step
assert rows[3][3] < step < rows[4][3]

t, x_smooth = simulate(K_smooth, d, -step, 3.0)
settle = t[np.where(np.abs(x_smooth) > 0.1 * step)[0][-1] + 1]

# ---------- offset left by a 1 % power error, radiative loss dropped ----------
drive = 0.01 * P_steady / C
offset = simulate(K_smooth, d, 0.0, 4.0, drive=drive)[1][-1]
assert abs(offset / (drive / K_smooth) - 1) < 1e-6

# ---------- full radiating wafer, lamp power never negative ----------
m = 200
h = d / m
T = np.full(m + len(t), T_set - step)
for i in range(m, m + len(t) - 1):
    reading = (T[i - m] + T[i - m + 1]) / 2
    power = max(0.0, P_steady - C * K_smooth * (reading - T_set))
    middle = T[i] + h / 2 * (power - 2 * emissivity * sigma * T[i]**4) / C
    T[i + 1] = T[i] + h * (power - 2 * emissivity * sigma * middle**4) / C
model_gap = np.abs(T[m:] - T_set - x_smooth).max()
assert 0 < model_gap < loss * step / K_smooth

# ---------- limits with the neglected effects ----------
cases = {
    "radiative loss only": dict(loss=loss),
    "arc-lamp lag only": dict(lamp=arc_lag),
    "through-wafer conduction only": dict(t_diff=t_diff),
    "all three": dict(loss=loss, lamp=arc_lag, t_diff=t_diff),
    "all, but filament lamp": dict(loss=loss, lamp=filament_lag,
                                   t_diff=t_diff),
}
limits = {}
for name, effects in cases.items():
    limits[name] = limit_from_phase(d, **effects)
    assert abs(limit_from_growth(d, **effects) / limits[name] - 1) < 5e-3
assert limits["radiative loss only"] > K_limit
assert limits["arc-lamp lag only"] < K_limit
assert limits["through-wafer conduction only"] < K_limit
rate_full = wafer_growth(K_smooth, d, **cases["all three"])
rate_filament = wafer_growth(K_smooth, d, **cases["all, but filament lamp"])
floor_smooth = P_steady / (C * K_smooth)
floor_17 = P_steady / (C * 17.0)
assert rows[4][3] < floor_17

# ---------- printed numbers ----------
print(f"wafer thickness: {thickness:.2f} cm")
print(f"volumetric heat capacity: {volume_heat:.1f} J/(cm^3 K)")
print(f"emissivity: {emissivity:.1f}")
print(f"set temperature: {T_set:.0f} K")
print(f"thermal diffusivity: {diffusivity:.2f} cm^2/s")
print(f"total delay d: {1e3 * d:.0f} ms")
print(f"arc-lamp lag: {1e3 * arc_lag:.0f} ms")
print(f"filament-lamp lag: {1e3 * filament_lag:.0f} ms")
print(f"areal heat capacity C: {C:.3f} J/(cm^2 K)")
print(f"steady absorbed power: {P_steady:.2f} W/cm^2")
print(f"cooling rate with lamp off: {P_steady / C:.1f} K/s")
print(f"radiative loss rate a: {loss:.3f} 1/s")
print(f"a times d: {loss * d:.4f}")
print(f"diffusion time t_D: {1e3 * t_diff:.1f} ms")
print(f"conduction lag t_D/6: {1e3 * t_diff / 6:.1f} ms")
print(f"gain limit pi/(2d): {K_limit:.3f} 1/s")
print(f"gain limit from discretised system: {K_found:.3f} 1/s")
print(f"K d at that limit: {K_found * d:.6f}")
print(f"areal controller gain at limit: {C * K_limit:.3f} W/(cm^2 K)")
print(f"period at limit, time stepping: {1e3 * period:.1f} ms")
print(f"largest gain without overshoot, integrating model: {K_smooth:.3f} 1/s")
print(f"areal controller gain there: {C * K_smooth:.3f} W/(cm^2 K)")
print(f"growth rate there: {rate_smooth:.3f} 1/s")
print(f"time to stay within 10 % there: {1e3 * settle:.0f} ms")
print(f"initial cold error: {step:.1f} K")
for K, k, over, late, rate in rows:
    print(f"K={K:.3f} 1/s, Kd={k:.3f}: growth rate {rate:.3f} 1/s")
    print(f"  overshoot {over:.3f} K; peak error 2.6-3.0 s {late:.2e} K")
print(f"heating-rate error from 1 % power: {drive:.3f} K/s")
print(f"offset at overshoot-free gain, integrating model: {offset:.3f} K")
print(f"offset formula at gain limit, integrating model: {drive / K_limit:.3f} K")
print(f"radiating minus integrating model response, max: {model_gap:.4f} K")
for name, value in limits.items():
    change = 100 * (value / K_limit - 1)
    print(f"limit, {name}: {value:.2f} 1/s ({change:+.1f} %)")
print(f"growth rate at K={K_smooth:.3f}, all three: {rate_full:.2f} 1/s")
print(f"same with filament lamp: {rate_filament:.2f} 1/s")
print(f"hot error turning lamp off, K={K_smooth:.3f}: {floor_smooth:.1f} K")
print(f"hot error turning lamp off, K=17: {floor_17:.2f} K")
print("all good")
```

Printed output:

```
wafer thickness: 0.08 cm
volumetric heat capacity: 2.0 J/(cm^3 K)
emissivity: 0.7
set temperature: 1300 K
thermal diffusivity: 0.10 cm^2/s
total delay d: 100 ms
arc-lamp lag: 5 ms
filament-lamp lag: 200 ms
areal heat capacity C: 0.160 J/(cm^2 K)
steady absorbed power: 22.67 W/cm^2
cooling rate with lamp off: 141.7 K/s
radiative loss rate a: 0.436 1/s
a times d: 0.0436
diffusion time t_D: 64.0 ms
conduction lag t_D/6: 10.7 ms
gain limit pi/(2d): 15.708 1/s
gain limit from discretised system: 15.708 1/s
K d at that limit: 1.570796
areal controller gain at limit: 2.513 W/(cm^2 K)
period at limit, time stepping: 400.0 ms
largest gain without overshoot, integrating model: 3.679 1/s
areal controller gain there: 0.589 W/(cm^2 K)
growth rate there: -10.000 1/s
time to stay within 10 % there: 359 ms
initial cold error: 1.0 K
K=3.679 1/s, Kd=0.368: growth rate -10.000 1/s
  overshoot 0.000 K; peak error 2.6-3.0 s 1.02e-10 K
K=5.000 1/s, Kd=0.500: growth rate -7.940 1/s
  overshoot 0.041 K; peak error 2.6-3.0 s 9.82e-10 K
K=10.000 1/s, Kd=1.000: growth rate -3.181 1/s
  overshoot 0.500 K; peak error 2.6-3.0 s 2.22e-04 K
K=15.000 1/s, Kd=1.500: growth rate -0.328 1/s
  overshoot 1.000 K; peak error 2.6-3.0 s 4.52e-01 K
K=17.000 1/s, Kd=1.700: growth rate 0.563 1/s
  overshoot 5.632 K; peak error 2.6-3.0 s 5.63e+00 K
heating-rate error from 1 % power: 1.417 K/s
offset at overshoot-free gain, integrating model: 0.385 K
offset formula at gain limit, integrating model: 0.090 K
radiating minus integrating model response, max: 0.0465 K
limit, radiative loss only: 15.99 1/s (+1.8 %)
limit, arc-lamp lag only: 15.00 1/s (-4.5 %)
limit, through-wafer conduction only: 14.26 1/s (-9.2 %)
limit, all three: 14.09 1/s (-10.3 %)
limit, all, but filament lamp: 10.84 1/s (-31.0 %)
growth rate at K=3.679, all three: -7.96 1/s
same with filament lamp: -1.56 1/s
hot error turning lamp off, K=3.679: 38.5 K
hot error turning lamp off, K=17: 8.34 K
all good
```
